## Classical vibrational formation entropy and its first quantum correction

### Premises and conventions

A monatomic crystal with one atom per primitive cell has $N$ mobile atoms of mass $M$. The atoms surrounding this region are held at their lattice sites. The defect lies at site 0, farther from the held atoms than the range of the forces. The displacements $u_i$ are harmonic, with potential energy

$$V=\tfrac12\sum_{ij}u_i^{T}\,\Phi(i,j)\,u_j ,$$

where each $\Phi(i,j)$ is a $3\times3$ block. The matrix $\Phi$ is positive definite, before and after the defect is made, so no mode has zero frequency. The force constants do not depend on temperature. Primes mark the crystal with the defect.

The squared mode frequencies $\omega_s^2$ are the eigenvalues of the dynamical matrix

$$D(i,j)=\frac{\Phi(i,j)}{\sqrt{M_iM_j}} .$$

The free energies below are the vibrational parts for a defect at one fixed site. The static energy and the configurational entropy are separate terms. Atoms removed from or added to the crystal are exchanged with reservoirs at the same temperature $T$.

### High-temperature expansion

A mode with $x=\hbar\omega/k_BT$ has the partition function

$$z=\sum_{n=0}^{\infty}e^{-(n+1/2)x}=\frac{1}{2\sinh(x/2)} ,$$

which is a geometric series. Its free energy is therefore $k_BT\ln[2\sinh(x/2)]$. From $\sinh(x/2)=(x/2)\,[1+x^2/24+O(x^4)]$ and $\ln(1+y)=y+O(y^2)$,

$$\ln[2\sinh(x/2)]=\ln x+\frac{x^2}{24}+O(x^4).$$

The series converges for $x<2\pi$, because the zeros of $\sinh(x/2)/(x/2)$ nearest to the origin lie at $x=\pm2\pi i$. Summing over the modes, with $\sum_s\ln\omega_s=\tfrac12\ln\det D$ and $\sum_s\omega_s^2=\operatorname{tr}D$, gives

$$F=k_BT\sum_s\ln\frac{\hbar\omega_s}{k_BT}+\frac{\hbar^2}{24k_BT}\operatorname{tr}D+O(\hbar^4). \tag{1}$$

The first term is the classical free energy, and the second is the leading quantum correction.

### Classical entropy at a fixed number of atoms

Let the defect leave the number of atoms unchanged, as a substitution does. The factors $\hbar/k_BT$ then cancel in the difference of the classical terms:

$$\Delta F_{\rm cl}=k_BT\sum_s\ln\frac{\omega'_s}{\omega_s}=\frac{k_BT}{2}\ln\frac{\det D'}{\det D}.$$

The determinants do not depend on $T$, so $\Delta S=-\partial\Delta F/\partial T$ gives

$$\Delta S_{\rm cl}=k_B\sum_s\ln\frac{\omega_s}{\omega'_s}=-\frac{k_B}{2}\ln\frac{\det D'}{\det D}. \tag{2}$$

Softer modes raise the entropy.

Masses and force constants separate in the determinant. Since $D$ is $\Phi$ multiplied on both sides by the diagonal matrix of the $M_i^{-1/2}$, and each atom has three components,

$$\det D=\frac{\det\Phi}{\prod_iM_i^{3}} . \tag{3}$$

If the atom at site 0 changes its mass from $M$ to $M'$ and $\Phi$ stays the same, equations (2) and (3) give

$$\Delta S_{\rm cl}=\frac{3k_B}{2}\ln\frac{M'}{M}. \tag{4}$$

### Why the masses cancel against the reservoirs

Equation (4) describes the crystal alone. To form the defect, an atom of mass $M'$ is taken from its reservoir and an atom of mass $M$ is returned to another. Let both reservoirs be classical, with potential energies that do not depend on the masses. Each momentum component of an atom of mass $m$ contributes to the partition function the factor

$$\int_{-\infty}^{\infty}e^{-p^2/2mk_BT}\,dp=\sqrt{2\pi mk_BT}.$$

The mass-dependent part of the chemical potential is thus $-\tfrac32k_BT\ln m$, whatever the potential energy of the reservoir. The exchange changes the mass-dependent part of the free energy of the reservoirs by

$$+\tfrac32k_BT\ln M'-\tfrac32k_BT\ln M=\tfrac32k_BT\ln\frac{M'}{M}.$$

By equation (4) the crystal contributes $-\tfrac32k_BT\ln(M'/M)$, and the sum is zero. The classical formation free energy therefore contains no masses. It depends on the force constants of the crystal and on the potential energies of the reservoirs.

### The quantum term for a substitution

The trace in equation (1) contains the diagonal blocks of $D$ alone, so for any substitution the crystal contributes

$$\Delta F_{\rm q}=\frac{\hbar^2}{24k_BT}\sum_i\left[\frac{\operatorname{tr}\Phi'(i,i)}{M'_i}-\frac{\operatorname{tr}\Phi(i,i)}{M_i}\right]. \tag{5}$$

For a pure mass change at site 0 this reduces to

$$\Delta F_{\rm q}=\frac{\hbar^2}{24k_BT}\operatorname{tr}\Phi(0,0)\left(\frac1{M'}-\frac1M\right). \tag{6}$$

The reservoirs have a quantum term too. If both are harmonic crystals with the same self-block $\Phi_r$, the exchange adds $(\hbar^2/24k_BT)\operatorname{tr}\Phi_r\,(1/M-1/M')$. The formation free energy then contains $\operatorname{tr}[\Phi(0,0)-\Phi_r]$ in place of $\operatorname{tr}\Phi(0,0)$.

### The vacancy

A vacancy removes three modes from the crystal, so equation (2) cannot be used without the reservoir. The removed atom goes to a large perfect crystal of the same kind, with $N_r$ atoms and force-constant matrix $\Phi_r^{\rm tot}$. Define

$$g=\lim_{N_r\to\infty}\left(\det\Phi_r^{\rm tot}\right)^{1/N_r}.$$

By equations (1) and (3), the classical free energy of the reservoir per atom is

$$\frac{k_BT}{2}\left[\ln g-3\ln M+6\ln\frac{\hbar}{k_BT}\right].$$

The crystal with the vacancy has $N-1$ atoms, the reservoir gains one, and the perfect crystal had $N$. The terms in $M$ and in $\hbar/k_BT$ therefore cancel, and

$$\Delta S_{\rm cl}=-\frac{k_B}{2}\ln\frac{g\,\det\Phi'}{\det\Phi}. \tag{7}$$

The argument of the logarithm is dimensionless, because $g$ has the dimension of a force constant cubed.

For the quantum term, every site of the perfect crystal has the self-block $\Phi(0,0)$. The traces combine to

$$\Delta F_{\rm q}=\frac{\hbar^2}{24k_BTM}\left[\sum_{i\ne0}\operatorname{tr}\Phi'(i,i)+\operatorname{tr}\Phi(0,0)-N\operatorname{tr}\Phi(0,0)\right]$$

$$=\frac{\hbar^2}{24k_BTM}\sum_{i\neq0}\operatorname{tr}\left[\Phi'(i,i)-\Phi(0,0)\right]. \tag{8}$$

Now suppose that the vacancy deletes the couplings to atom 0 and leaves the blocks between all other pairs of atoms unchanged. A uniform translation of all atoms, including the held ones, produces no force. Hence $\Phi(i,i)=-\sum_{j\ne i}\Phi(i,j)$, and the same rule for the crystal with the vacancy gives

$$\Phi'(i,i)=\Phi(i,i)+\Phi(i,0).$$

Since $\Phi(i,0)=\Phi(0,i)^T$, the sum in equation (8) is $\sum_{i\ne0}\operatorname{tr}\Phi(0,i)=-\operatorname{tr}\Phi(0,0)$. Therefore

$$\Delta F_{\rm q}=-\frac{\hbar^2}{24k_BTM}\operatorname{tr}\Phi(0,0). \tag{9}$$

This term varies as $1/T$, so its entropy is $\Delta S_{\rm q}=-\partial\Delta F_{\rm q}/\partial T=\Delta F_{\rm q}/T$. It is negative. The corresponding energy is $\Delta F_{\rm q}+T\Delta S_{\rm q}=2\Delta F_{\rm q}$.

### Illustration: a vacancy in aluminium at 900 K

**Force constants.** As an assumed model of fcc aluminium, each atom is joined to its 12 nearest neighbours by springs of constant $\kappa$ at their natural length. Cutting springs without tension leaves the other atoms in equilibrium at their sites. A spring along the unit vector $n$ gives $\Phi(i,j)=-\kappa\,nn^T$. The 12 directions are those of type $(1,1,0)/\sqrt2$, and

$$\Phi(0,0)=\kappa\sum_{n}nn^T=4\kappa\,I .$$

Each neighbour of the vacancy loses one spring. Its self-block becomes $4\kappa\,I-\kappa\,nn^T$, with eigenvalues $3\kappa$, $4\kappa$ and $4\kappa$.

**Classical entropy.** The model further assumes independent atoms: the blocks between different atoms are dropped when the modes are calculated. The determinants in equation (7) then factorize, with $g=\det\Phi(0,0)$. Each of the 12 neighbours contributes the ratio $3/4$, so

$$\Delta S_{\rm cl}=-\frac{k_B}{2}\ln\left(\frac34\right)^{12}=6k_B\ln\frac43 .$$

This equals 1.73 $k_B$.

**Quantum term.** Equation (9) needs $\operatorname{tr}\Phi(0,0)/M$, which is three times the mean squared frequency of the perfect crystal. An assumed Debye spectrum with cutoff $\omega_D=k_B\Theta/\hbar$ gives

$$\langle\omega^2\rangle=\int_0^{\omega_D}\frac{3\omega^2}{\omega_D^3}\,\omega^2\,d\omega=\frac35\,\omega_D^2 .$$

Thus $\operatorname{tr}\Phi(0,0)/M=\tfrac95\omega_D^2$, and equation (9) becomes

$$\Delta F_{\rm q}=-\frac{3}{40}\,\frac{k_B\Theta^2}{T}.$$

The compiled Debye temperature of aluminium is $\Theta=$ 428 K (listed by Wikipedia). It satisfies $\Theta<2\pi T$, so the expansion converges for every mode of the Debye spectrum.

| Contribution | $\Delta S/k_B$ | $\Delta F$ (meV) |
|---|---|---|
| Classical | 1.73 | −134 |
| First quantum term | −0.0170 | −1.32 |
| Sum | 1.71 | −135 |

**Check against the unexpanded sum.** In the independent-atom model every mode of the perfect crystal has $\omega_E^2=4\kappa/M$. The value of the trace fixes $\omega_E^2=\tfrac35\omega_D^2$. Each neighbour of the vacancy has one mode lowered to $\omega_E\sqrt{3/4}$, so without expansion

$$\Delta F=12\,k_BT\,\ln\frac{\sinh\!\left(\sqrt3\,\hbar\omega_E/4k_BT\right)}{\sinh\!\left(\hbar\omega_E/2k_BT\right)} .$$

This differs from the sum in the table by 0.0026 meV. In this model the quantum term is 0.98 percent of the classical vibrational free energy. It lowers the formation free energy and also lowers the formation entropy.